# Nuclear stopping as an average over Lindhard's one-variable scattering function, part 2

An ion (charge number $Z_1$, mass $M_1$, speed $v$, energy $E$) loses energy to atoms $(Z_2,M_2)$ at rest. Collisions are classical, elastic and non-relativistic, in Gaussian units. The potential is $V(r)=\frac{Z_1Z_2e^2}{r}\,\varphi(r/a)$, with screening length $a$. The impact parameter is $b$, the centre-of-mass scattering angle $\theta$, the reduced mass $\mu$, and the transferred energy $T$, at most $T_m$. We write $\rho=r/a$, $\beta=b/a$ and

$$\varepsilon=\frac{aEM_2}{Z_1Z_2e^2(M_1+M_2)},\qquad x=\varepsilon\sin\frac\theta2=\varepsilon\sqrt{\frac{T}{T_m}}.$$

Bare Coulomb scattering obeys $\tan\frac\theta2=\frac1{2\varepsilon\beta}$. For small deflections, the impulse formula is $\varepsilon\theta/2\simeq G(\beta)$. With $\varphi=\sum_ic_ie^{-d_i\rho}$, $\sum_ic_i=1$ and modified Bessel functions $K_0$, $K_1$,

$$G(\beta)=\frac12\sum_ic_id_iK_1(d_i\beta). \tag{4}$$

The one-variable approximation extends this to all angles by the sine rule $x=G(\beta)$. With $B(x)$ the inverse of $G$, the cross section is

$$d\sigma=\pi a^2\,2\beta\,|d\beta|=\pi a^2f(x)\frac{dx}{x^2},\qquad f(x)=\frac{2\beta G(\beta)^2}{|G'(\beta)|}\bigg|_{\beta=B(x)}. \tag{5}$$

It is used for $0<x<\varepsilon$; the shifted map $\beta^2=B(x)^2-B(\varepsilon)^2$ gives the same cross section and covers every impact parameter. The stopping cross section $S_n=\int T\,d\sigma$ becomes

$$S_n=4\pi aZ_1Z_2e^2\frac{M_1}{M_1+M_2}\,s_n(\varepsilon),\qquad s_n(\varepsilon)=\frac1\varepsilon\int_0^\varepsilon f(x)\,dx. \tag{6}$$

Thus the reduced stopping $s_n$ is an average of $f$. Full classical scattering replaces it by

$$s_{\rm full}=\varepsilon\int_0^\infty\sin^2\frac\theta2\,d(\beta^2).$$

With $N$ atoms per volume, the energy loss per path length is $NS_n$.

Numbers use the Molière screening function:

$$(c_i)=(0.35,\,0.55,\,0.10),\qquad(d_i)=(0.3,\,1.2,\,6.0).$$

For it, $s_n$ has its maximum at $\varepsilon=0.322$, where $s_n=f=0.404$. For the inverse-square potential, $\varphi/\rho=\rho^{-2}$, the one-variable value is $\pi/4=0.785$ and the full one $0.795$, at every energy.

### High energy

Since $f\,dx/x^2=2\beta|d\beta|$, the average can be written as a sum over rings:

$$\varepsilon s_n=2\int_{B(\varepsilon)}^\infty\beta\,G(\beta)^2\,d\beta. \tag{8}$$

The numerical average of $f$ was tested against this form. At high energy, $B(\varepsilon)$ is small and the integral acquires the Coulomb logarithm, now cut off by screening at large $\beta$. Its constant can be found explicitly.

Inserting the sum for $G$, we need

$$I_{pq}=pq\int_B^\infty\beta K_1(p\beta)K_1(q\beta)\,d\beta,\qquad \varepsilon s_n=\frac12\sum_{ij}c_ic_jI_{d_id_j}.$$

Let $g=K_1(p\beta)$ and $h=K_1(q\beta)$. Bessel's equation gives $(\beta g')'=(p^2\beta+1/\beta)g$, and similarly for $h$ with $q$. Multiplying the first by $h$, the second by $g$, and subtracting, we find

$$\frac d{d\beta}\big[\beta(g'h-gh')\big]=(p^2-q^2)\beta gh .$$

The bracket vanishes at infinity. At the lower limit, use $g'=-pK_0(p\beta)-K_1(p\beta)/\beta$. The terms in $1/\beta$ cancel between $g'h$ and $gh'$, leaving

$$I_{pq}=\frac{pqB}{p^2-q^2}\big[pK_0(pB)K_1(qB)-qK_1(pB)K_0(qB)\big].$$

For small $B$, $K_1(z)\to1/z$ and $K_0(z)\to\ln(2/z)-\gamma_E$, with $\gamma_E$ Euler's constant. Thus

$$I_{pq}\to\frac{p^2K_0(pB)-q^2K_0(qB)}{p^2-q^2}\to\ln\frac2B-\gamma_E-h_{pq},$$

$$h_{pq}=\frac{p^2\ln p-q^2\ln q}{p^2-q^2}.$$

For $q\to p$, the last fraction becomes a derivative with respect to $p^2$, and $h_{pp}=\ln p+\frac12$. The coefficients satisfy $\sum_{ij}c_ic_j=1$, and $G\to1/(2\beta)$ implies $B(\varepsilon)\to1/(2\varepsilon)$. Therefore

$$s_n\to\frac{\ln4\varepsilon-\gamma_E-H}{2\varepsilon},\qquad H=\sum_{ij}c_ic_jh_{d_id_j}. \tag{9}$$

For the Molière function $H=0.579$.

Does full scattering give the same constant? Choose a dividing impact parameter $\beta_1$ much larger than $1/\varepsilon$, so that deflections outside it are small, and much smaller than every $1/d_i$, so that collisions inside it are nearly Coulombic. Outside, $\sin(\theta/2)\simeq G/\varepsilon$, and the integral just evaluated gives

$$s_{\rm out}=\frac1{2\varepsilon}\left[\ln\frac2{\beta_1}-\gamma_E-H\right].$$

Inside, $\tan(\theta/2)=1/(2\varepsilon\beta)$ gives $\sin^2(\theta/2)=1/(1+4\varepsilon^2\beta^2)$, so

$$s_{\rm in}=\varepsilon\int_0^{\beta_1^2}\frac{d(\beta^2)}{1+4\varepsilon^2\beta^2}=\frac{\ln(1+4\varepsilon^2\beta_1^2)}{4\varepsilon}\simeq\frac{\ln(2\varepsilon\beta_1)}{2\varepsilon}.$$

In the sum, $\beta_1$ cancels and (9) returns, logarithm and constant included. The approximation is right in this limit for two reasons: distant collisions are gentle, and close collisions see an almost bare nucleus, for which the sine rule gives the exact cross section at every angle. At $\varepsilon=1000$ the average and (9) both give $0.003569$, while full scattering gives $0.003565$.

### Errors between the limits

The following values are for the Molière potential. The error is that of the average relative to full classical scattering in the same potential.

| $\varepsilon$ | $s_n$ | $s_{\rm full}$ | error |
|---:|---:|---:|---:|
| 0.001 | 0.0396 | 0.0760 | −48% |
| 0.01 | 0.184 | 0.230 | −20% |
| 0.1 | 0.373 | 0.371 | +0.6% |
| 1 | 0.358 | 0.320 | +12% |
| 10 | 0.128 | 0.121 | +5.7% |
| 100 | 0.0242 | 0.0240 | +0.9% |

The close agreement at $\varepsilon=0.1$ lies near a change of sign. It is not the start of a region in which the approximation becomes accurate: at $\varepsilon=1$ the error is again more than a tenth.

The low-energy failure can be derived. Let $d$ be the smallest decay constant, here $0.3$. At large distance $G$ falls by a factor $e$ over a distance of about $1/d$, so $|G'|\simeq dG$. For $\varepsilon\to0$, $B(\varepsilon)$ is much larger than $1/d$. In (8), $\beta$ can then be held at $B$ while $G^2$ falls as $\varepsilon^2e^{-2d(\beta-B)}$:

$$\varepsilon s_n\simeq2B\varepsilon^2\int_B^\infty e^{-2d(\beta-B)}d\beta=\frac{B\varepsilon^2}d,\qquad s_n\simeq\frac{\varepsilon B}d .$$

In a full orbit, the slow ion meets a repulsive wall at a reduced radius $R$, given by $\varphi(R)/R=\varepsilon$. The wall thickness, about $1/d$, is small compared with $R$, so to leading order the atom acts as a hard sphere. Reflection from a sphere gives $\beta=R\cos(\theta/2)$, hence $\sin^2(\theta/2)=1-\beta^2/R^2$ and

$$s_{\rm full}\simeq\varepsilon\int_0^{R^2}\left(1-\frac{\beta^2}{R^2}\right)d(\beta^2)=\frac{\varepsilon R^2}2 .$$

Both $B$ and $R$ grow as $\ln(1/\varepsilon)/d$ to leading order. The ratio is therefore

$$\frac{s_n}{s_{\rm full}}\simeq\frac2{dR}\to0 .$$

The one-variable cross section assigns large energy transfers to an annulus of area about $2\pi a^2B/d$, of which the average uses a weighted part. The true collision uses the whole face of the sphere, $\pi a^2R^2$.

The tabulated values permit a rough comparison. At $\varepsilon=0.001$, $s_{\rm full}/\varepsilon=76$ corresponds to $R\simeq\sqrt{2\times76}=12.3$. Then $2/(dR)=0.54$, against a computed ratio of $0.52$. The wall condition $\varphi(R)/R=\varepsilon$ itself gives $R=11.4$ and $2/(dR)=0.58$. Since $dR$ is only between 3 and 4, corrections to the leading order are not small, and the closeness of the first estimate should not be overrated. The argument belongs to exponential tails. For the inverse-square potential of the first half, the ratio of one-variable to full stopping stays at $0.988$ at all energies.

### Was the sine necessary?

The Coulomb limit does not select it. With $y=\varepsilon\tan(\theta/2)$, the Coulomb law reads $y=1/(2\beta)$, and $d\sigma=\pi a^2dy/(2y^3)$ for $0<y<\infty$. One may therefore extend the impulse law by setting $y=G(\beta)$. This covers every impact parameter without a shift. But now $\sin^2(\theta/2)=y^2/(\varepsilon^2+y^2)$, and the reduced stopping is

$$s_{\tan}=\frac1\varepsilon\int_0^\infty\frac{f(y)\,dy}{1+y^2/\varepsilon^2}.$$

It is a weighted integral with a soft cutoff, not a plain average. The simple result (6) thus rests on using a variable proportional to $\sqrt T$ at fixed energy.

The difference measures how much the extrapolation matters. At $\varepsilon=1$ the tangent gives $0.408$ and the sine $0.358$, while full scattering gives $0.320$. At $\varepsilon=100$ both rules give $0.0242$. At the six energies in the table, the sine is closer to the full result.

Being closer does not make the sine accurate at low energy. For an exponential tail and $\varepsilon\to0$, the factor $G^2/(\varepsilon^2+G^2)$ becomes nearly a step, equal to one inside $B(\varepsilon)$ and zero outside, so $s_{\tan}\simeq\varepsilon B^2$. This tends to twice the hard-sphere value, whereas the ratio for the sine tends to zero. Relative to full scattering, both errors therefore tend to 100% in size, with opposite signs. The approach to this limit is slow and not monotonic. At $\varepsilon=0.001$ the tangent result, $0.154$, is $2.03$ times the full one, but the ratio is only passing through 2 there: it rises to about $2.2$ near $\varepsilon=10^{-6}$ and returns toward 2 only at far lower energies.

### Silicon ions in silicon

Self-implantation can turn a surface layer of silicon amorphous before dopants are introduced. It also makes a clean example, because the masses are equal and cancel from the stopping cross section. The model solid consists of randomly placed silicon atoms at the number density of the crystal. The screening length is taken as

$$a=\left(\frac{9\pi^2}{128}\right)^{1/3}\frac{a_0}{\sqrt{Z_1^{2/3}+Z_2^{2/3}}},\qquad a_0=\frac{\hbar^2}{me^2},$$

where $m$ is the electron mass. The numerical factor is the Thomas–Fermi one; the combination of the two charges is a model choice. Here $\hbar$ enters through the size of the electron cloud, while the nuclear motion stays classical.

With $Z_1=Z_2=14$ and $a_0=0.5292$ Å, this gives $a=0.1375$ Å. Using $e^2=14.40$ eV Å and $M_2/(M_1+M_2)=\frac12$, the energy at which $\varepsilon=1$ is

$$E_1=\frac{2Z^2e^2}a=\frac{2\times14^2\times14.40\ \text{eV Å}}{0.1375\ \text{Å}}\simeq4.11\times10^4\ \text{eV}.$$

The unit of the stopping cross section is

$$4\pi aZ^2e^2\cdot\tfrac12=2\pi\times0.1375\times14^2\times14.40\simeq2.44\times10^3\ \text{eV Å}^2 .$$

Eight atoms in a cubic cell of edge $5.431$ Å give $N=0.0499$ Å$^{-3}$. The stopping force at $s_n=1$ is the product, $121.7$ eV/Å.

Now take $E=5\times10^4$ eV. The reduced energy is $\varepsilon=E/E_1=1.22$, and the average of $f$ from zero to this value is $s_n=0.341$. Hence

$$S_n=2437\times0.341\simeq831\ \text{eV Å}^2,$$

$$NS_n=121.7\times0.341\simeq41.5\ \text{eV/Å}=415\ \text{eV/nm}.$$

Full scattering in the same potential gives $s_{\rm full}=0.305$ and a force of $37.1$ eV/Å. The average is $12\%$ too high relative to that value.

At $10^4$ eV, where $\varepsilon=0.244$, the average gives $48.9$ eV/Å and full scattering $46.2$ eV/Å. At $2\times10^5$ eV, where $\varepsilon=4.87$, the two forces are $23.6$ and $21.8$ eV/Å. The maximum of the one-variable curve lies at $0.322\,E_1\simeq1.32\times10^4$ eV and reaches $49.2$ eV/Å. Full scattering in the same potential has its maximum lower, near $\varepsilon\simeq0.20$ or $8\times10^3$ eV, at about $46$ eV/Å; the maximum is flat, and its position is much less accurate than its height. Over this range the loss to nuclei first changes little and then falls as the ion becomes faster. An ion slowing from high energy therefore gives up more energy per length to atomic recoils later in its path, until it has passed the maximum.

### What the numbers do not cover

The first limit concerns the classical orbit. Confining the relative motion to an impact parameter of order $b$ leaves an uncertainty of order $\hbar/b$ in transverse momentum. A deflection is well defined when the transferred momentum exceeds this, $\mu v\theta b\gg\hbar$. With $\theta\simeq2G/\varepsilon$, the two sides become equal where

$$\frac{2G(\beta)}\varepsilon\,\frac{\mu va}\hbar\,\beta=1 .$$

For silicon at $5\times10^4$ eV, $\mu va/\hbar\simeq1.78\times10^3$, and equality occurs at $\beta\simeq25$. Collisions beyond it contribute about $4\times10^{-8}$ of the one-variable stopping. This criterion is lenient for an exponential tail, where the deflection changes over a distance $a/d$ rather than $b$. Requiring $\theta^2\gg\hbar\,|d\theta/db|/(\mu v)$ instead moves the boundary to $\beta\simeq19$ and raises the share to about $2\times10^{-6}$. Both boundaries, $3.4$ Å and $2.6$ Å, lie beyond the nearest-neighbour distance of $2.35$ Å in silicon, where collisions are no longer isolated. These are rough estimates, not a quantum calculation, but they show that the classical treatment does not fail through the energy carried by those distant encounters.

The other limits are physical. The ion also loses energy to electrons, which is left out here and is not small: the velocity-proportional Lindhard–Scharff estimate gives roughly $9$, $20$ and $39$ eV/Å at $10^4$, $5\times10^4$ and $2\times10^5$ eV, so at the highest energy it exceeds the nuclear loss. Inelastic excitation during a close collision is neglected. In a crystal, ions travelling along open channels between rows of atoms avoid small impact parameters, and the random-medium average does not describe them. At very low energy the ion interacts with several atoms at once, and their binding matters, so the binary picture fails as well as the extrapolation of $G$. Finally, the full classical values are a reference for one approximation within the Molière potential. They say nothing about the error of that potential or of the chosen screening length. For scale, the universal (ZBL) nuclear stopping formula gives about $39$, $35$ and $21$ eV/Å at the three energies; at $10^4$ eV this is about $15\%$ below the full Molière value, a larger shift than the $6\%$ error of the average there. The remaining digits and intermediate values are in the numerical output.

## Computed results

```
Moliere coefficients c_i: [0.35 0.55 0.1 ]  decay constants d_i: [0.3 1.2 6. ]
Lab-frame test: M1=1.0, M2=2.5, eps=1.500, beta=0.3
  recoil energy, motion / formula: 0.642948 / 0.642948 (units Z1Z2e^2/a)
Impulse error at beta=1, eps=100 and 200: -0.1842 %, -0.0921 %
f near beta=1 from true deflection at eps=200: 0.40744; impulse f: 0.40764; x = 0.30399
Inverse-square potential, s: one-variable 0.78540, full classical 0.79520, ratio 0.9877
Reduced stopping (dimensionless), Moliere potential:
  eps      f(eps)    s average  s tangent  s full     error of average
  0.001    0.069581  0.039635   0.154474   0.076010   -47.86 %
  0.01     0.282647  0.184219   0.415719   0.229777   -19.83 %
  0.1      0.419541  0.373372   0.578160   0.371122   +0.61 %
  1        0.276431  0.358070   0.408025   0.319873   +11.94 %
  10       0.047955  0.127922   0.129429   0.121038   +5.69 %
  100      0.004995  0.024177   0.024185   0.023952   +0.94 %
High-energy constant H: 0.57928
eps=1000: s average 0.0035688, s full 0.0035649, logarithmic formula 0.0035688
Maximum of s: eps = 0.3222, s = 0.40425, f there = 0.40425
Silicon: Z = 14, mass = 28.085 u, lattice parameter = 5.43102 angstrom
Bohr radius = 0.529177 angstrom, e^2 = 14.39965 eV angstrom
Screening length a = 0.13745 angstrom
Number density = 0.049940 per cubic angstrom
Energy at eps = 1: 41.066 keV
Stopping cross section at s = 1: 2437.49 eV angstrom^2
Stopping force at s = 1: 121.727 eV/angstrom
Silicon in silicon, nuclear stopping force in eV/angstrom:
  E = 10 keV: eps = 0.2435, s = 0.40202, force = 48.94
    full classical: s = 0.37942, force = 46.19, error of average +5.96 %
  E = 50 keV: eps = 1.2175, s = 0.34090, force = 41.50
    full classical: s = 0.30459, force = 37.08, error of average +11.92 %
  E = 200 keV: eps = 4.8702, s = 0.19397, force = 23.61
    full classical: s = 0.17911, force = 21.80, error of average +8.30 %
50 keV: stopping cross section = 830.94 eV angstrom^2
50 keV: stopping force = 415.0 eV/nm
Maximum for silicon: E = 13.23 keV, force = 49.21 eV/angstrom
50 keV: B(eps) = 0.3478 (units of a)
50 keV: relative momentum times a / hbar = 1781.4
50 keV: classical deflection undefined beyond b/a = 25.07
50 keV: share of stopping from beyond it = 3.72e-08
```
